\section*{The Deal–Grove law for thermal oxidation from three balanced fluxes}

\section{Definitions and conventions}

A flat crystal, such as silicon, is covered by an oxide layer of thickness $x(t)$ and exposed to an oxidizing gas. Oxidant molecules pass through the gas to the outer surface, dissolve in the oxide, diffuse to the inner interface and react there with the crystal. New oxide therefore forms at the inner interface, underneath the oxide already present.

The coordinate $y$ is fixed to the oxide. The outer surface is at $y=0$ and the reacting interface at $y=x(t)$. The flux $F$ is the number of oxidant molecules crossing unit area in unit time, counted positive from the gas towards the crystal. Concentrations are numbers of molecules per unit volume:
\begin{itemize}
\item $C_G$ in the bulk gas, and $C_S$ in the gas next to the oxide;
\item $C_0$ in the oxide just below its outer surface, and $C_i$ in the oxide at the inner interface;
\item $C^*$ in oxide that is in equilibrium with the bulk gas.
\end{itemize}
The number of oxidant molecules built into unit volume of oxide is $N$. For $\mathrm{Si}+\mathrm{O_2}\to\mathrm{SiO_2}$ it equals the number of formula units per volume. For $\mathrm{Si}+2\,\mathrm{H_2O}\to\mathrm{SiO_2}+2\,\mathrm{H_2}$ it is twice that number. Dissolved molecules that have not reacted are not included in $N$.

Lengths are given in micrometres and times in hours, which suit the process better than atomic units.

\section{Assumptions and theorem}

\begin{enumerate}
\item The gas is ideal, at constant temperature $T$ and constant oxidant pressure $p$. Transfer through the gas is linear: $F=h_G(C_G-C_S)$.
\item The oxidant dissolves as whole molecules and obeys Henry's law, $C_0=Kp_S$, where $p_S$ is its pressure next to the oxide.
\item The dissolved molecules are neutral, so no electric field drives them. They diffuse with diffusivity $D$ and do not react inside the oxide.
\item The interface reaction is irreversible and of first order: it consumes $kC_i$ molecules per area and time.
\item $D$, $k$, $h_G$, $K$ and $N$ do not change during growth. In particular, any effect of stress on them stays constant.
\item The concentration profile is quasi-steady: at each moment the flux is that of a steady state with the present thickness. After an initial transient this is justified if $\varepsilon=C^*/N\ll1$, as shown in Section 5.
\end{enumerate}

\paragraph{Theorem.} Let the thickness at $t=0$ be $x_i\ge0$. Under these assumptions
\begin{equation}
x^2+Ax=B(t+\tau),
\label{law}
\end{equation}
with
\begin{equation}
A=2D\left(\frac1k+\frac1h\right),\quad
B=\frac{2DC^*}{N},\quad
\tau=\frac{x_i^2+Ax_i}{B},
\label{coeff}
\end{equation}
where $h=h_G/(Kk_BT)$ and $C^*=Kp$.

\section{Lemmas and proof}

\paragraph{Lemma 1 (gas transfer).} The gas-side flux can be written with concentrations in the oxide alone:
\begin{equation}
F=h(C^*-C_0).
\label{gas}
\end{equation}

\emph{Proof.} For an ideal gas $C_G=p/(k_BT)$ and $p_S=k_BT\,C_S$. Henry's law then gives
\begin{equation}
C_0=Kp_S=S\,C_S,\qquad S=Kk_BT .
\end{equation}
The same law applied to the bulk pressure gives $C^*=Kp=S\,C_G$. Substituting $C_S=C_0/S$ and $C_G=C^*/S$ into the transfer law yields
\begin{equation}
F=h_G\left(\frac{C^*}{S}-\frac{C_0}{S}\right)=\frac{h_G}{S}(C^*-C_0),
\end{equation}
which is \eqref{gas} with $h=h_G/S$. $\square$

The factor $1/S$ matters. When the oxidant is poorly soluble, $S\ll1$, a small concentration in the oxide corresponds to a large one in the gas, and $h$ is much larger than $h_G$.

\paragraph{Lemma 2 (diffusion).} In the quasi-steady state
\begin{equation}
F=D\,\frac{C_0-C_i}{x}.
\label{diff}
\end{equation}

\emph{Proof.} Fick's law is $F=-D\,dC/dy$. Without accumulation or reaction inside the oxide, the same flux crosses every plane, so $dC/dy=-F/D$ is constant. Integrating from $0$ to $x$ gives $C_i-C_0=-Fx/D$, which is \eqref{diff}. $\square$

\paragraph{Lemma 3 (three resistances in series).} The common flux and the interface concentration are
\begin{align}
F&=\frac{C^*}{R},\qquad R=\frac1h+\frac xD+\frac1k, \label{flux}\\
C_i&=\frac{C^*}{1+k/h+kx/D}. \label{ci}
\end{align}

\emph{Proof.} In the quasi-steady state the molecules that enter the oxide are those that cross it and those that react. The three fluxes are thus equal, and each law fixes a concentration drop:
\begin{equation}
C^*-C_0=\frac Fh,\qquad C_0-C_i=\frac{Fx}{D},\qquad C_i=\frac Fk .
\end{equation}
Adding them cancels $C_0$ and $C_i$ on the left and leaves $C^*=FR$. This is \eqref{flux}. Then $C_i=F/k=C^*/(kR)$, and multiplying out $kR$ gives \eqref{ci}. $\square$

The drop $C^*$ acts like a voltage and $F$ like a current. Only the diffusion resistance $x/D$ grows with the oxide, so growth must slow down.

\paragraph{Proof of the theorem.} During $dt$ a number $F\,dt$ of molecules reacts per unit area. A new layer of thickness $dx$ contains $N\,dx$ of them. Hence $N\,dx/dt=F$, and with \eqref{flux}
\begin{equation}
\frac{dx}{dt}=\frac{C^*/N}{1/k+1/h+x/D}.
\end{equation}
Multiplying numerator and denominator by $2D$ gives
\begin{equation}
\frac{dx}{dt}=\frac{2DC^*/N}{2D(1/k+1/h)+2x}=\frac{B}{A+2x}.
\label{rate}
\end{equation}
The variables separate, and integration from $(0,x_i)$ to $(t,x)$ gives
\begin{align}
\int_{x_i}^{x}(2x'+A)\,dx'&=\int_0^tB\,dt',\\
x^2+Ax-(x_i^2+Ax_i)&=Bt .
\end{align}
By the definition of $\tau$ the bracket equals $B\tau$. Moving it to the right gives \eqref{law}. $\square$

\paragraph{Explicit thickness.} Write $s=t+\tau$. The equation $x^2+Ax-Bs=0$ has two roots with product $-Bs$. For $s>0$ one is negative and has no physical meaning. The other is
\begin{equation}
x=\frac A2\left(\sqrt{1+\frac{4Bs}{A^2}}-1\right).
\label{root}
\end{equation}

\paragraph{Remark (meaning of $\tau$).} The shift $\tau$ is the time the same process would need to grow $x_i$ from a bare surface. It need not be the real age of the initial oxide, which may have grown at another temperature or pressure.

\section{Limits and dependence on pressure}

\paragraph{Thin oxide.} For $x\ll A$ the term $x^2$ is small and
\begin{equation}
x\approx\frac BA\,s,\qquad \frac BA=\frac{C^*}{N(1/k+1/h)} .
\end{equation}
The diffusivity has cancelled: supply and reaction at the two surfaces set the rate. Dividing \eqref{law} by $Ax$ shows the error of this approximation:
\begin{equation}
\frac{(B/A)s}{x}=1+\frac xA .
\end{equation}
The linear law is too large by the fraction $x/A$ of the thickness given by \eqref{law}.

\paragraph{Thick oxide.} For $x\gg A$ one has $x\approx\sqrt{Bs}$. The constant $B$ contains neither $k$ nor $h$, since diffusion now limits growth. From \eqref{law},
\begin{equation}
\frac{\sqrt{Bs}}{x}=\sqrt{1+\frac Ax}\approx1+\frac{A}{2x},
\end{equation}
so the parabolic law is too large by about $A/(2x)$. This error falls slowly with thickness: at $x=5A$ it is still about 10\%.

\paragraph{Between the limits.} Taking the logarithm of $Bs=x^2+Ax$ and differentiating with respect to $\ln x$ gives
\begin{equation}
\frac{d\ln s}{d\ln x}=\frac{x(2x+A)}{x^2+Ax}=\frac{2x+A}{x+A}.
\end{equation}
The local growth exponent is the inverse,
\begin{equation}
\frac{d\ln x}{d\ln s}=\frac{x+A}{2x+A},
\label{exponent}
\end{equation}
which falls steadily from $1$ to $1/2$. The time scale of the change is $s=A^2/(4B)$, where the two terms under the root in \eqref{root} are equal. There $x=(\sqrt2-1)A/2\approx0.21A$ and the exponent is still about $0.85$.

\paragraph{Pressure.} Suppose that $D$, $k$, $h_G$, $K$ and $N$ are the same at all pressures compared. Since $C^*=Kp$, both $B$ and $B/A$ are then proportional to $p$, while $A$ does not depend on it. For a given $x_i$ the thickness depends on pressure and time through the product $pt$: twice the pressure gives the same oxide in half the time. This result rests on Henry's law for whole molecules, on the first-order reaction and on the pressure-independent constants. It is not a general rule for real oxidation. For silicon in dry oxygen $B$ is found to be close to proportional to $p$, but $B/A$ grows more slowly, roughly as $p^{0.7}$ to $p^{0.8}$, so doubling the pressure saves less than half the time, most of all for thin films.

\section{When is the profile quasi-steady?}

The steady profile is an approximation, because the interface moves and the oxide must be filled with dissolved oxidant. Without assumption 6 the concentration obeys
\begin{equation}
\frac{\partial C}{\partial t}=D\frac{\partial^2C}{\partial y^2},\qquad 0<y<x(t),
\label{pde}
\end{equation}
with $-D\,\partial C/\partial y=h(C^*-C)$ at $y=0$. At the moving interface the arriving molecules have two uses. In a time $dt$, $kC_i\,dt$ of them react and $C_i\,dx$ fill the new layer as dissolved oxidant. Therefore
\begin{equation}
-D\left.\frac{\partial C}{\partial y}\right|_{y=x}=\left(k+\dot x\right)C_i,\qquad N\dot x=kC_i .
\label{moving}
\end{equation}

\paragraph{Lemma 4 (size and sign of the error).} Once the initial transient has died out, the law overestimates the growth rate at a given thickness, to leading order in $\varepsilon$, by a relative amount smaller than $2\varepsilon$.

\emph{Proof.} The diffusion time across the oxide is of order $x^2/D$ and the growth time is $x/\dot x$. By \eqref{rate} and $B=2D\varepsilon$ their ratio is
\begin{equation}
\frac{x\dot x}{D}=\frac{2\varepsilon x}{2x+A}<\varepsilon .
\label{peclet}
\end{equation}
If exchange at the two surfaces is slow, the oxide fills with oxidant in a time of order $x/(h+k)$ instead. Since $\dot x<B/A=\varepsilon kh/(h+k)$, the ratio of this time to the growth time is $\dot x/(h+k)<\varepsilon kh/(h+k)^2\le\varepsilon/4$, which is small as well. To leading order, $\partial C/\partial t$ may thus be computed from the steady profile $C=C^*-F/h-Fy/D$:
\begin{equation}
\frac{\partial C}{\partial t}=-\dot F\left(\frac1h+\frac yD\right)>0 ,
\end{equation}
since $F$ falls as the oxide thickens. From $F=C^*/R$ and $\dot R=\dot x/D$ follows $|\dot F|=F\dot x/(DR)$.

Let $J(y)=-D\,\partial C/\partial y$ be the local flux. Equation \eqref{pde} says $\partial J/\partial y=-\partial C/\partial t$. Integrating from $y$ to $x$ and using \eqref{moving} gives $J(y)=kC_i+G(y)$ with
\begin{equation}
G(y)=\dot xC_i+|\dot F|\int_y^x\left(\frac1h+\frac{y'}D\right)dy'>0 .
\end{equation}
The first term is $(kC_i/N)C_i<\varepsilon F$ to leading order, because $C_i<C^*$. The integral is at most $x(1/h+x/D)<xR$, so the second term is below $F\dot xx/D<\varepsilon F$. Hence $G<2\varepsilon F$. Adding the concentration drops as in Lemma 3 now gives
\begin{equation}
C^*=kC_iR+\frac{G(0)}h+\frac1D\int_0^xG\,dy .
\end{equation}
The last two terms are positive, so the reacting flux $kC_i$ is smaller than $C^*/R$. Together they are less than $2\varepsilon F(1/h+x/D)<2\varepsilon C^*$, which proves the bound. $\square$

The physical reason is that some of the incoming oxidant stays dissolved in the oxide instead of reacting. Equations \eqref{pde} and \eqref{moving} were also solved numerically in dimensionless form for $D=C^*=1$, $k=2$, $h=3$, starting from a steady profile at $x_i=0.2$ and ending at $t=2/\varepsilon$. The law gave a final thickness too large by 0.79\%, 0.40\% and 0.20\% of the full solution for $\varepsilon=0.04$, $0.02$ and $0.01$. The error halves with $\varepsilon$, as expected for a first-order effect.

\paragraph{A case solved without the quasi-steady assumption.} Let $k$ and $h$ tend to infinity, so that $C(0)=C^*$ and $C_i\to0$, while $kC_i=N\dot x$ stays finite. Starting from a bare surface, try
\begin{equation}
x=2\lambda\sqrt{Dt},\qquad C=C^*\left[1-\frac{\operatorname{erf}\eta}{\operatorname{erf}\lambda}\right],\qquad \eta=\frac{y}{2\sqrt{Dt}} .
\end{equation}
The boundary values are correct. For $f=\operatorname{erf}\eta$ one has $\partial f/\partial t=-\eta f'/(2t)$ and $D\,\partial^2f/\partial y^2=f''/(4t)$. These agree because $f''=-2\eta f'$. The condition $N\dot x=-D\,\partial C/\partial y$ at $\eta=\lambda$ becomes
\begin{equation}
N\lambda\sqrt{\frac Dt}=\frac{C^*e^{-\lambda^2}}{\sqrt\pi\,\operatorname{erf}\lambda}\sqrt{\frac Dt},
\end{equation}
or
\begin{equation}
\sqrt\pi\,\lambda\,e^{\lambda^2}\operatorname{erf}\lambda=\varepsilon .
\end{equation}
For small $\lambda$, $\sqrt\pi\operatorname{erf}\lambda\approx2\lambda(1-\lambda^2/3)$ and $e^{\lambda^2}\approx1+\lambda^2$. The left side is then $2\lambda^2(1+2\lambda^2/3)$. Replacing $2\lambda^2$ by $\varepsilon$ in the small correction gives $2\lambda^2\approx\varepsilon(1-\varepsilon/3)$, and
\begin{equation}
\frac{d(x^2)}{dt}=4\lambda^2D\approx B\left(1-\frac\varepsilon3\right).
\end{equation}
The law is recovered for $\varepsilon\to0$. At $\varepsilon=0.1$ the similarity solution gives $0.1936D$, as does the numerical solution of the moving-boundary problem with very large $k$ and $h$, against $0.2000D$ from the law.

\section{Stress and other limits of validity}

\paragraph{Stress.} Oxide takes up more volume than the silicon it replaces, so growth can produce stress, and stress can alter $k$ and $D$. If the altered values stay constant, the law keeps its form. If they change with thickness, the step from \eqref{rate} to \eqref{law} is no longer valid in general.

A simple model shows what a fit to the law can hide. Suppose that stress slows the reaction as the oxide thickens, with
\begin{equation}
\frac1{k(x)}=\frac1{k_0}\left(1+\frac x\ell\right),
\end{equation}
where $\ell$ is a constant length. The total resistance becomes
\begin{equation}
R=\frac1{k_0}+\frac1h+\frac x{D_e},\qquad \frac1{D_e}=\frac1D+\frac1{k_0\ell}.
\end{equation}
This is linear in $x$, as before. The law \eqref{law} therefore still holds, with $k_0$ for $k$ and $D_e$ for $D$. The initial slope $B/A$ is unchanged, but $B$ is reduced by the factor $D_e/D$. Growth data that follow the law thus do not prove that $k$ is constant, and a diffusivity taken from $B$ may contain a part that belongs to the reaction.

\paragraph{Thin dry oxides.} By \eqref{rate} the rate cannot exceed $B/A$. In dry oxygen, silicon oxides thinner than very roughly 20 to 30 nm grow faster than the law fitted to thicker films predicts. The later growth can still be described by fitting $\tau$, which then loses the meaning given in Section 3. The law does not describe the fast stage itself.

\section{Worked example}

The following round model parameters describe no particular material: $T=1300$ K, $p=10^5$ Pa, $K=0.5\ \mu\mathrm m^{-3}\,\mathrm{Pa}^{-1}$, $N=2\times10^{10}\ \mu\mathrm m^{-3}$, $D=4000\ \mu\mathrm m^2/\mathrm h$, $k=8\times10^4\ \mu\mathrm m/\mathrm h$, $h_G=10^7\ \mu\mathrm m/\mathrm h$ and $x_i=0.02\ \mu\mathrm m$.

\paragraph{Coefficients.} The equilibrium concentration is $C^*=0.5\times10^5=5\times10^4\ \mu\mathrm m^{-3}$. The gas holds $C_G=5.57\times10^6\ \mu\mathrm m^{-3}$, so $S=C^*/C_G=0.00897$ and $h=h_G/S=1.11\times10^9\ \mu\mathrm m/\mathrm h$. Then
\begin{align}
A&=\frac{8000}{8\times10^4}+\frac{8000}{1.11\times10^9}=0.100\ \mu\mathrm m,\\
B&=\frac{8000\times5\times10^4}{2\times10^{10}}=0.0200\ \mu\mathrm m^2/\mathrm h,\\
\tau&=\frac{0.0004+0.0020}{0.0200}=0.120\ \mathrm h .
\end{align}
In SI units $B=5.56\times10^{-18}\ \mathrm m^2/\mathrm s$. The gas term adds only $7.2\times10^{-6}\ \mu\mathrm m$ to $A$. The dilution is $\varepsilon=2.5\times10^{-6}$, so by Lemma 4 the quasi-steady error is negligible here.

\paragraph{Thickness after 10 h.} With $s=10.12$ h, $4Bs/A^2\approx81$ and
\begin{equation}
x=0.0500\left(\sqrt{82}-1\right)=0.403\ \mu\mathrm m .
\end{equation}
The linear law would give $0.200\times10.12=2.02\ \mu\mathrm m$, about five times the thickness given by \eqref{law}. The parabolic law gives $\sqrt{0.0200\times10.12}=0.450\ \mu\mathrm m$, which is 12\% too much. The local exponent is $0.555$, so even at $x\approx4A$ growth is not purely parabolic. The rate has dropped from $0.143$ to $0.022\ \mu\mathrm m/\mathrm h$, and $C_i/C^*$ from $0.71$ to $0.11$: the interface is increasingly starved of oxidant.

\paragraph{Time for a given thickness.} To reach $0.5\ \mu\mathrm m$ takes
\begin{equation}
t=\frac{0.250+0.050}{0.0200}-0.120=14.9\ \mathrm h=5.36\times10^4\ \mathrm s .
\end{equation}

\paragraph{Which process controls growth?} Halving one constant at a time, with $x_i$ fixed, answers this directly. After 10 h, halving $D$ lowers the thickness by 27\%, close to the 29\% expected from $\sqrt B$ alone, and halving $k$ lowers it by 10\%. After 0.1 h the order is reversed: 15\% for $k$ and 9\% for $D$. These early changes look small because $0.020$ of the $0.033\ \mu\mathrm m$ was there at the start. Relative to the $0.013\ \mu\mathrm m$ grown since then, they are about 38\% and 23\%. Halving $h_G$ changes the thickness by less than 0.002\% at both times. The numerical output lists the thickness, growth rate, $C_i/C^*$ and local exponent of the unaltered model at further times.

\section*{Computed values}
\begin{verbatim}
Temperature 1300 K, pressure 100000 Pa
Henry constant K = 0.50 um^-3 Pa^-1
Gas concentration C_G = 5.5715e+06 um^-3
Dissolved equilibrium C* = 5.000e+04 um^-3
Henry ratio S = 0.00897
Built-in density N = 2.00e+10 um^-3
Diffusivity D = 4000 um^2/h
Interface constant k = 8.00e+04 um/h
Gas coefficient h_G = 1.00e+07 um/h
Referred coefficient h = 1.1143e+09 um/h
Initial thickness x_i = 0.020 um
A = 0.100007 um
Reaction part of A, 2D/k = 0.100000 um
Gas part of A, 2D/h = 7.179e-06 um
B = 0.020000 um^2/h = 5.5556e-18 m^2/s
B/A = 0.19999 um/h
tau = 0.12001 h
Crossover time A^2/(4B) = 0.12502 h
Dilution eps = C*/N = 2.500e-06
t (h) | x (um) | dx/dt (um/h) | Ci/C* | exponent | x dx/dt / D
   0.0 | 0.02000 | 0.14285 | 0.7142 | 0.8572 | 7.14e-07
   0.1 | 0.03307 | 0.12038 | 0.6019 | 0.8010 | 9.95e-07
   1.0 | 0.10780 | 0.06337 | 0.3169 | 0.6584 | 1.71e-06
  10.0 | 0.40266 | 0.02209 | 0.1105 | 0.5552 | 2.22e-06
 100.0 | 1.36594 | 0.00706 | 0.0353 | 0.5177 | 2.41e-06
Time to reach 0.50 um = 14.8802 h = 53569 s
Same time by quadrature = 14.8802 h
Thickness change at 0.1 h on halving h_G, k, D: -0.0017, -15.13, -9.27 %
Thickness change at 10.0 h on halving h_G, k, D: -0.0008, -9.84, -26.88 %
Dimensionless check of the steady profile (D=1, k=2, h=3):
eps = 0.04: law exceeds full solution by 0.7928 %
eps = 0.02: law exceeds full solution by 0.3982 %
eps = 0.01: law exceeds full solution by 0.1996 %
Fast-reaction check, eps = 0.1, d(x^2)/dt in units of D:
full 0.19361, similarity 0.19363, Deal-Grove 0.20000
\end{verbatim}
